# Fixed charge for a 100 mV flat-band shift: interface and gate limits: test program

```python
# Result under test: a sheet of N positive fixed charges per area shifts the
# flat-band voltage by -q*N*s/eps_ox, where s is the SiO2-equivalent distance
# from the gate to the sheet. Thus N = eps_ox*|shift|/(q*s).
# Independent road: nonlinear Poisson equation for gate, two dielectrics and
# p-type silicon; flat band is the gate voltage giving zero surface potential.
# All potentials are relative to the neutral silicon bulk, and gate voltage is
# measured from the flat-band voltage of the stack without fixed charge.
import numpy as np
from scipy.constants import e as q, epsilon_0, k as k_B
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

nm = 1e-9
K_OX, K_HIGH, K_SI = 3.9, 19.5, 11.7
eps_ox = K_OX * epsilon_0
temperature = 300.0
v_thermal = k_B * temperature / q
acceptors = 1e24       # m^-3, model doping
intrinsic = 1e16       # m^-3, model intrinsic density
step = 0.05 * nm
target = 0.1           # V, magnitude of the wanted shift
T_HIGH, T_IL = 2.5 * nm, 0.5 * nm


def solve_stack(v_gate, t_high, t_il, sheets):
    """Return surface potential and gate charge per area.

    sheets: list of (distance from gate, number of +q charges per area).
    """
    n_high, n_il = round(t_high / step), round(t_il / step)
    surface = n_high + n_il
    dx_si = step * 1.08 ** np.arange(62)
    dx = np.concatenate([np.full(surface, step), dx_si])
    eps = epsilon_0 * np.concatenate([
        np.full(n_high, K_HIGH), np.full(n_il, K_OX),
        np.full(len(dx_si), K_SI)])
    g = eps / dx
    nodes = len(dx) + 1
    si_width = np.zeros(nodes)
    si_width[surface:-1] += dx_si / 2
    si_width[surface + 1:] += dx_si / 2
    fixed = np.zeros(nodes)
    for distance, density in sheets:
        fixed[round(distance / step)] += q * density
    phi = np.zeros(nodes)
    phi[0] = v_gate
    for _ in range(600):
        in_si = phi[surface:-1]
        holes = acceptors * np.exp(-in_si / v_thermal)
        electrons = intrinsic**2 / acceptors * np.exp(in_si / v_thermal)
        bulk_electrons = intrinsic**2 / acceptors
        rho = np.zeros(nodes)
        slope = np.zeros(nodes)
        rho[surface:-1] = q * (holes - electrons - acceptors + bulk_electrons)
        slope[surface:-1] = -q * (holes + electrons) / v_thermal
        flux = g * np.diff(phi)
        residual = np.diff(flux) + (fixed + rho * si_width)[1:-1]
        band = np.zeros((3, nodes - 2))
        band[0, 1:] = g[1:-1]
        band[1] = -(g[:-1] + g[1:]) + (slope * si_width)[1:-1]
        band[2, :-1] = g[1:-1]
        change = solve_banded((1, 1), band, -residual)
        largest_si = np.max(np.abs(change[surface - 1:]))
        scale = min(1.0, 0.05 / max(largest_si, 1e-30))
        phi[1:-1] += scale * change
        if np.max(np.abs(change)) < 1e-10:
            return phi[surface], g[0] * (phi[0] - phi[1])
    raise RuntimeError("Poisson iteration did not converge")


def flat_band(t_high, t_il, sheets):
    return brentq(lambda v: solve_stack(v, t_high, t_il, sheets)[0],
                  -1.5, 0.5, xtol=1e-12)


def needed_density(equivalent_distance):
    return eps_ox * target / (q * equivalent_distance)


high_eq = T_HIGH * K_OX / K_HIGH
eot = high_eq + T_IL
assert abs(eot - nm) < 1e-15
near = 0.5 * nm
near_eq = near * K_OX / K_HIGH

n_si = needed_density(eot)
n_mid = needed_density(high_eq)
n_bulk = needed_density(high_eq / 2)
n_near = needed_density(near_eq)
cells = round(T_HIGH / step)
weights = np.full(cells + 1, n_bulk / cells)
weights[[0, -1]] /= 2
cases = [
    ("silicon interface", eot, n_si, [(T_HIGH + T_IL, n_si)]),
    ("internal interface", high_eq, n_mid, [(T_HIGH, n_mid)]),
    ("uniform in high-k layer", high_eq / 2, n_bulk,
     [(j * step, w) for j, w in enumerate(weights)]),
    ("0.5 nm from gate", near_eq, n_near, [(near, n_near)]),
]

print(f"relative permittivities SiO2, high-k: {K_OX}, {K_HIGH}")
print(f"high-k physical thickness: {T_HIGH/nm:.2f} nm")
print(f"high-k equivalent thickness: {high_eq/nm:.2f} nm")
print(f"SiO2 interlayer thickness: {T_IL/nm:.2f} nm")
print(f"EOT: {eot/nm:.2f} nm")
print(f"capacitance per area: {eps_ox/eot:.5f} F/m^2")
print(f"wanted shift magnitude: {target*1e3:.0f} mV")
print(f"silicon acceptor density: {acceptors:.1e} m^-3")
print(f"temperature: {temperature:.0f} K")

for name, s, density, sheets in cases:
    v_fb = flat_band(T_HIGH, T_IL, sheets)
    assert abs(v_fb + target) < 1e-7, (name, v_fb)
    print(f"{name}: equivalent distance {s/nm:.3f} nm")
    print(f"  density {density:.3e} m^-2 = {density*1e-4:.3e} cm^-2")
    print(f"  Poisson flat-band shift {v_fb*1e3:.4f} mV")

# At flat band the gate carries the entire image charge of a sheet.
for name, sheets, density in [(cases[0][0], cases[0][3], n_si),
                              (cases[3][0], cases[3][3], n_near)]:
    v_fb = flat_band(T_HIGH, T_IL, sheets)
    gate_charge = solve_stack(v_fb, T_HIGH, T_IL, sheets)[1]
    assert abs(gate_charge / (-q * density) - 1) < 1e-5
    print(f"gate charge, {name}: {gate_charge:.5f} C/m^2")
    if density == n_near:
        field = abs(gate_charge) / (K_HIGH * epsilon_0)
        print(f"field between gate and near sheet: {field:.3e} V/m")

# Sensitivity to the position of near-gate charge.
for distance in (0.25 * nm, 1.0 * nm):
    density = needed_density(distance * K_OX / K_HIGH)
    v_fb = flat_band(T_HIGH, T_IL, [(distance, density)])
    assert abs(v_fb + target) < 1e-7
    print(f"density needed {distance/nm:.2f} nm from gate: {density:.3e} m^-2")
moved = flat_band(T_HIGH, T_IL, [(near, n_si)])
assert abs(moved + target * near_eq / eot) < 1e-7
print(f"silicon-interface density moved to 0.5 nm from gate: {moved*1e3:.3f} mV")

# The relation between gate voltage and surface potential shifts rigidly.
# The printed accumulation potential at -1 V is limited by mesh and model: the
# first integral with Boltzmann statistics gives -0.177 V, but the surface holes
# are degenerate there, and Fermi-Dirac statistics give about -0.23 V.
for v in (-1.0, 1.0):
    clean = solve_stack(v, T_HIGH, T_IL, [])[0]
    for case in (cases[0], cases[3]):
        charged = solve_stack(v - target, T_HIGH, T_IL, case[3])[0]
        assert abs(clean - charged) < 1e-7
    print(f"surface potential, clean stack at {v:+.1f} V: {clean:.4f} V")
    print(f"  same with near-gate charge at {v-target:+.1f} V: {charged:.4f} V")

# Lateral mean of discrete charges: direct charge plus its image in the gate,
# in uniform SiO2, integrated over a plane beyond the charges.
d, z = 1.0, 2.0        # nm


def charge_and_image(r):
    a, b = np.hypot(r, z - d), np.hypot(r, z + d)
    return r * 4 * z * d / (a * b * (a + b))


integral = quad(charge_and_image, 0, np.inf, epsabs=1e-11, epsrel=1e-11)[0]
mean_potential = q * n_si * integral * nm / (2 * eps_ox)
assert abs(mean_potential - target) < 1e-7
print(f"mean potential of discrete charges 1 nm from gate: "
      f"{mean_potential*1e3:.4f} mV")
print(f"mean spacing, silicon interface: {n_si**-0.5/nm:.2f} nm")
print(f"mean spacing, 0.5 nm from gate: {n_near**-0.5/nm:.2f} nm")

# Recover the two interface densities and the near-gate constant from two
# thickness series, with all three sheets present at constant density.
def series(stacks):
    eots, voltages = [], []
    for t_high, t_il in stacks:
        far = [(t_high + t_il, n_si), (t_high, n_mid)]
        with_near = flat_band(t_high, t_il, far + [(near, n_near)])
        without = flat_band(t_high, t_il, far)
        assert abs(with_near - without + target) < 1e-7
        eots.append(t_high * K_OX / K_HIGH + t_il)
        voltages.append(with_near)
    slope, intercept = np.polyfit(np.array(eots) / nm, voltages, 1)
    line = slope * np.array(eots) / nm + intercept
    assert np.max(np.abs(line - voltages)) < 1e-7
    return slope, intercept, voltages[0]


slope_il, cut_il, base = series([(T_HIGH, t * nm) for t in (0.5, 1.0, 1.5)])
slope_hk, cut_hk, _ = series([(t * nm, T_IL) for t in (2.5, 5.0, 7.5)])
found_si = -slope_il / nm * eps_ox / q
found_mid = -slope_hk / nm * eps_ox / q - found_si
constant = base + q / eps_ox * (found_si * eot + found_mid * high_eq)
assert abs(found_si / n_si - 1) < 1e-5
assert abs(found_mid / n_mid - 1) < 1e-5
assert abs(constant + target) < 1e-6
print(f"all three sheets, flat-band shift at 1 nm EOT: {base*1e3:.3f} mV")
print(f"interlayer series slope: {slope_il*1e3:.3f} mV/nm")
print(f"interlayer series intercept: {cut_il*1e3:.3f} mV")
print(f"high-k series slope versus EOT: {slope_hk*1e3:.3f} mV/nm")
print(f"recovered silicon-interface density: {found_si:.3e} m^-2")
print(f"recovered internal-interface density: {found_mid:.3e} m^-2")
print(f"remaining constant from near-gate charge: {constant*1e3:.3f} mV")
print("OK")
```

Running it gives:

```
relative permittivities SiO2, high-k: 3.9, 19.5
high-k physical thickness: 2.50 nm
high-k equivalent thickness: 0.50 nm
SiO2 interlayer thickness: 0.50 nm
EOT: 1.00 nm
capacitance per area: 0.03453 F/m^2
wanted shift magnitude: 100 mV
silicon acceptor density: 1.0e+24 m^-3
temperature: 300 K
silicon interface: equivalent distance 1.000 nm
  density 2.155e+16 m^-2 = 2.155e+12 cm^-2
  Poisson flat-band shift -100.0000 mV
internal interface: equivalent distance 0.500 nm
  density 4.311e+16 m^-2 = 4.311e+12 cm^-2
  Poisson flat-band shift -100.0000 mV
uniform in high-k layer: equivalent distance 0.250 nm
  density 8.621e+16 m^-2 = 8.621e+12 cm^-2
  Poisson flat-band shift -100.0000 mV
0.5 nm from gate: equivalent distance 0.100 nm
  density 2.155e+17 m^-2 = 2.155e+13 cm^-2
  Poisson flat-band shift -100.0000 mV
gate charge, silicon interface: -0.00345 C/m^2
gate charge, 0.5 nm from gate: -0.03453 C/m^2
field between gate and near sheet: 2.000e+08 V/m
density needed 0.25 nm from gate: 4.311e+17 m^-2
density needed 1.00 nm from gate: 1.078e+17 m^-2
silicon-interface density moved to 0.5 nm from gate: -10.000 mV
surface potential, clean stack at -1.0 V: -0.1764 V
  same with near-gate charge at -1.1 V: -0.1764 V
surface potential, clean stack at +1.0 V: 0.8486 V
  same with near-gate charge at +0.9 V: 0.8486 V
mean potential of discrete charges 1 nm from gate: 100.0000 mV
mean spacing, silicon interface: 6.81 nm
mean spacing, 0.5 nm from gate: 2.15 nm
all three sheets, flat-band shift at 1 nm EOT: -300.000 mV
interlayer series slope: -100.000 mV/nm
interlayer series intercept: -200.000 mV
high-k series slope versus EOT: -300.000 mV/nm
recovered silicon-interface density: 2.155e+16 m^-2
recovered internal-interface density: 4.311e+16 m^-2
remaining constant from near-gate charge: -100.000 mV
OK
```
